\section*{Richardson Constant for Heavy and Light Holes in p-Type GaAs}

\section*{Problem}

A metal makes a flat contact with p-type GaAs. Near its edge the valence band is modelled by two isotropic parabolic bands, heavy holes of mass $m_h=0.50\,m$ and light holes of mass $m_l=0.08\,m$, where $m$ is the free-electron mass. Both bands have the same edge, and each has two spin states.

\begin{enumerate}
\item[(a)] Derive the one-way thermionic current density of holes into the metal, and from it the Richardson constant $A^*$ of the two bands together.
\item[(b)] Evaluate $A^*$ in $\mathrm{A\,cm^{-2}\,K^{-2}}$.
\item[(c)] The density-of-states mass $m_d$ is the mass of a single band that would hold the same number of holes as the two bands. Can it be used in $A^*$?
\item[(d)] For a hole barrier $\phi=0.60$ eV, find the saturation current density at 300 K. How far does an error in $A^*$ shift a barrier deduced from a measured current?
\item[(e)] Let the acceptor density be $N=10^{16}\ \mathrm{cm^{-3}}$ and the relative permittivity $\epsilon=12.9$. Estimate the main effects that the model leaves out.
\end{enumerate}

The algebra is in Gaussian units. The charge of a hole is $+e$, and hole energies are counted positive into the valence band.

\section*{Solution}

\subsection*{(a) The current of one band and of both}

Let $z$ point towards the metal. Take the valence edge in the neutral bulk as the zero of hole energy, and let the Fermi level lie a distance $\zeta$ from it, in the gap. A bulk hole state of energy $E$ is then occupied with probability
\begin{equation}
f=\frac{1}{e^{(E+\zeta)/kT}+1}.
\end{equation}
Towards the metal the band bends, so that a hole must climb a potential energy $V$. The barrier measured from the Fermi level is $\phi=\zeta+V$.

Four assumptions define the model. Holes are in equilibrium up to the barrier top. The interface is flat, so the momentum parallel to it is conserved. A hole stays in its band. Every hole that reaches the top moving outward enters the metal, and none tunnels below the top.

Because $p_x$ and $p_y$ are conserved, only the normal part of the kinetic energy can pay for the climb. A hole of band $i$ passes if $p_z>0$ and $p_z^2/2m_i>V$. There are $2\,d^3p/(2\pi\hbar)^3$ states per unit volume, the 2 being for spin, and each occupied state carries the current $e\,p_z/m_i$. Hence
\begin{equation}
J_i=\frac{2e}{(2\pi\hbar)^3}\int dp_x\,dp_y\int_{\sqrt{2m_iV}}^{\infty}dp_z\,\frac{p_z}{m_i}\,f .
\label{eq:def}
\end{equation}

Every hole counted here has $E\ge V$, so $E+\zeta\ge\phi$. Replacing $f$ by $e^{-(E+\zeta)/kT}$ therefore makes a relative error smaller than $e^{-\phi/kT}$, and Maxwell statistics are justified when $\phi\gg kT$. With $E=p^2/2m_i$ the integral factorizes. The parallel part is a product of two Gaussian integrals,
\begin{equation}
\int dp_x\,dp_y\,e^{-(p_x^2+p_y^2)/2m_ikT}=2\pi m_ikT .
\end{equation}
In the normal part put $u=p_z^2/2m_i$, so that $du=p_z\,dp_z/m_i$:
\begin{equation}
\int_{\sqrt{2m_iV}}^{\infty}\frac{p_z}{m_i}\,e^{-p_z^2/2m_ikT}\,dp_z=\int_V^\infty e^{-u/kT}du=kT\,e^{-V/kT}.
\end{equation}
The mass has dropped out of the normal part. A light hole is faster, but it has fewer states per interval of normal energy, and the two effects cancel. What remains is the number of parallel states, which is proportional to $m_i$. Collecting the factors, with $4\pi/8\pi^3=1/2\pi^2$,
\begin{equation}
J_i=\frac{2e}{8\pi^3\hbar^3}\,(2\pi m_ikT)(kT)\,e^{-(\zeta+V)/kT}
=\frac{e\,m_i k^2}{2\pi^2\hbar^3}\,T^2e^{-\phi/kT}.
\label{eq:Ji}
\end{equation}
Only the sum $\zeta+V=\phi$ enters. Both bands have the same edge and so the same $\phi$, and their currents add:
\begin{equation}
J_0=A^*T^2e^{-\phi/kT},\qquad A^*=\frac{e k^2}{2\pi^2\hbar^3}\,(m_h+m_l).
\label{eq:A}
\end{equation}

At equilibrium an equal current returns from the metal. A forward bias $U$ lowers $V$ by $eU$ and leaves the return flow unchanged, so in this model the net current is $J_0(e^{eU/kT}-1)$. This is why $J_0$ is called the saturation current density.

The common edge matters. If the light-hole edge lay farther from the Fermi level by $\Delta$, with both masses unchanged, equation (\ref{eq:Ji}) would give
\begin{equation}
J_0=\frac{e k^2}{2\pi^2\hbar^3}\left(m_h+m_l\,e^{-\Delta/kT}\right)T^2e^{-\phi/kT},
\end{equation}
with $\phi$ now the heavy-hole barrier. For $\Delta\gg kT$ only the heavy holes count, and for $\Delta\to0$ equation (\ref{eq:A}) returns. This formula does not describe a strained crystal. Strain does split the two edges, but it also changes the masses parallel to the contact, and these set the current.

\subsection*{(b) The number}

For $m_i=m$ the prefactor in (\ref{eq:Ji}) is the free-electron Richardson constant,
\begin{equation}
A_0=\frac{e m k^2}{2\pi^2\hbar^3}=120.17\ \mathrm{A\,cm^{-2}\,K^{-2}} .
\end{equation}
The heavy holes contribute $0.50A_0=60.09$ and the light holes $0.08A_0=9.61$, in the same unit. The total is
\begin{equation}
A^*=0.58\,A_0=69.7\ \mathrm{A\,cm^{-2}\,K^{-2}} .
\end{equation}
In Gaussian units this is $2.09\times10^{11}\ \mathrm{statA\,cm^{-2}\,K^{-2}}$, since 1 A is $2.998\times10^9$ statA.

As a test, the integral (\ref{eq:def}) was evaluated numerically with the full Fermi--Dirac $f$. At 300 K it also gives 69.70, and between 250 and 400 K its prefactor grows as $T$ to the power 2.00000. With $\phi$ held at 0.60 eV and $\zeta$ set to 0.20, 0.35 and 0.50 eV in turn, the current agrees with (\ref{eq:A}) to within one part in $10^6$.

\subsection*{(c) Why the density-of-states mass fails}

The hole density of one band, for $\zeta\gg kT$, is
\begin{equation}
n_i=\frac{2}{(2\pi\hbar)^3}\int d^3p\;e^{-(\zeta+p^2/2m_i)/kT}
=2\left(\frac{m_ikT}{2\pi\hbar^2}\right)^{3/2}e^{-\zeta/kT},
\end{equation}
because the integral is $(2\pi m_ikT)^{3/2}e^{-\zeta/kT}$. Densities add as $m_i^{3/2}$, so
\begin{equation}
m_d=\left(m_h^{3/2}+m_l^{3/2}\right)^{2/3}=0.521\,m .
\end{equation}
A current is a density times a speed. At the barrier top the density is $n_i$ with $\zeta$ replaced by $\phi$, and (\ref{eq:Ji}) can be written
\begin{equation}
J_i=e\,n_i^{\rm top}\sqrt{\frac{kT}{2\pi m_i}} ,
\end{equation}
as multiplying out confirms. The factor $m_i^{3/2}$ from the density and $m_i^{-1/2}$ from the speed leave $m_i$. The light holes are 6.0\% of the holes but carry 13.8\% of the current.

The answer is therefore no. Using $m_d$ would give $62.6\ \mathrm{A\,cm^{-2}\,K^{-2}}$, about 10\% too low. The sign of the error is general. Write $x_i=m_i/(m_h+m_l)$, so that $x_h+x_l=1$ and both are below 1. Then $x_i^{3/2}<x_i$, and
\begin{equation}
\frac{m_d}{m_h+m_l}=\left(x_h^{3/2}+x_l^{3/2}\right)^{2/3}<1 .
\end{equation}
The ratio tends to 1 when one mass is negligible. Since $x^{3/2}$ is convex, the ratio is smallest for equal masses, where it is $2^{-1/3}\approx0.79$.

\subsection*{(d) The saturation current and the barrier}

At 300 K, $kT=25.85$ meV, so $\phi/kT=23.21$ and $e^{-\phi/kT}=8.33\times10^{-11}$. Then
\begin{equation}
J_0=69.70\times(300)^2\times8.33\times10^{-11}=5.2\times10^{-4}\ \mathrm{A\,cm^{-2}} .
\end{equation}
Of this, $4.5\times10^{-4}$ is heavy-hole and $0.72\times10^{-4}$ light-hole current. With $\phi$ held fixed, $J_0$ is $3.5\times10^{-6}$ at 250 K, $2.0\times10^{-2}$ at 350 K and $0.31\ \mathrm{A\,cm^{-2}}$ at 400 K. From 300 to 400 K it grows nearly 600-fold, of which $T^2$ supplies a factor of 1.8 and the exponential the rest.

Solving (\ref{eq:A}) for the barrier gives $\phi=kT\ln(A^*T^2/J_0)$. If $A'$ is used in place of $A^*$ for the same measured $J_0$ and $T$, the deduced barrier shifts by
\begin{equation}
\delta\phi=kT\ln\frac{A'}{A^*} .
\label{eq:shift}
\end{equation}
The density-of-states value shifts it by $-2.8$ meV, and the free-electron value $A_0$ by $+14$ meV. A barrier found at one temperature is thus insensitive to $A^*$.

The reverse task is delicate. Suppose that $A^*$ is read from the intercept of $\ln(J_0/T^2)$ against $1/T$, and that the barrier varies as $\phi=\phi_0-\alpha T$. Then
\begin{equation}
J_0=\left(A^*e^{\alpha/k}\right)T^2e^{-\phi_0/kT},
\end{equation}
and the intercept gives $A^*e^{\alpha/k}$. With $k=0.0862$ meV/K, a drift of $\alpha=k\ln2\approx0.06$ meV/K is enough to double the apparent constant.

\subsection*{(e) What the model leaves out}

\paragraph{The field at the contact.}
If all acceptors are ionized, $n_h+n_l=N$, which gives $\zeta=kT\ln(N_v/N)$, where $N_v=2(m_dkT/2\pi\hbar^2)^{3/2}=9.44\times10^{18}\ \mathrm{cm^{-3}}$. Hence $\zeta=0.177$ eV and $V=0.423$ eV. In the depletion layer the acceptor charge $-eN$ is uncompensated, and Poisson's equation makes the hole energy a parabola, $V(1-s/W)^2$ at distance $s$ from the metal. Its curvature $2V/W^2$ equals $4\pi e^2N/\epsilon$, so
\begin{equation}
W=\sqrt{\frac{\epsilon V}{2\pi e^2N}}=246\ \mathrm{nm},\qquad
F=\frac{2V}{eW}=0.034\ \mathrm{MV/cm},
\end{equation}
where $F$ is the field at the metal. It is about 9\% of a rough breakdown field of 0.4 MV/cm. The mobile holes at the edge of the layer, neglected here, replace $V$ by $V-kT$ in the field and lower it by 3\%.

\paragraph{Image force.}
A hole at distance $s$ from the metal is attracted by its image, with energy $-e^2/4\epsilon s$. Near the metal the band energy falls as $-eFs$. The sum of the two is greatest where $e^2/4\epsilon s^2=eF$, that is at $s=\sqrt{e/4\epsilon F}$. There the two terms are equal, and together they lower the barrier by
\begin{equation}
\delta=2eFs=e\sqrt{\frac{eF}{\epsilon}}=19.6\ \mathrm{meV}.
\end{equation}
This multiplies the current by $e^{\delta/kT}\approx2.1$ if 0.60 eV is the barrier without the image force. If 0.60 eV is already the height of the true maximum, no factor is to be added. The static permittivity was used for the image. A hole crosses the last 3 nm in roughly 5 to 25 fs, while a polar lattice vibration takes about 0.1 ps, so the lattice may not follow it. With the high-frequency permittivity, about 10.9, in the image term, $\delta$ would be 21 meV and the factor 2.3. The image force lowers $\phi$, but not by the same amount at every temperature. With 0.60 eV held fixed as the barrier without the image force, $V$ falls on heating and $\delta$ falls with it, from 20.0 meV at 250 K to 18.7 meV at 400 K. By the argument at the end of part (d), this drift lowers the constant read from an intercept by about 10\%.

\paragraph{Tunnelling.}
A hole whose normal energy is $\eta$ below the top can tunnel with probability of about $e^{-S_i}$, where $S_i=(2/\hbar)\int\sqrt{2m_i(U-E_z)}\,ds$ over the forbidden region, $U$ being the band energy and $E_z$ the normal energy. Incident holes at that energy outnumber those at the top by $e^{\eta/kT}$, so the current of band $i$ is multiplied by
\begin{equation}
1+\frac{1}{kT}\int_0^V e^{\eta/kT-S_i(\eta)}\,d\eta .
\end{equation}
For the parabolic barrier this gives 1.35 for heavy holes, 1.78 for light holes and 1.41 for the total. In a real crystal the heavy-hole mass for tunnelling depends on the face and on the parallel momentum. With the parameters used below for warped bands, the mass along the normal at zero parallel momentum is $0.36\,m$ on (001) and $0.83\,m$ on (111). A typical hole, however, has a parallel energy of order $kT$, larger than the depth at which it tunnels, and what counts is the band curvature along the normal at its own parallel momentum. That curvature corresponds to 0.34 to $0.93\,m$ on (001) and about $0.25\,m$ on (111), and a flux-weighted average gives heavy-hole factors of roughly 1.33 and 1.46. The size can be understood from the region near the top, where the barrier is nearly a triangle of slope $eF$:
\begin{equation}
S_i\approx\frac{2}{\hbar}\int_0^{\eta/eF}\!\!\sqrt{2m_i(\eta-eFs)}\,ds
=\frac{4\sqrt{2m_i}\,\eta^{3/2}}{3\hbar eF}
=\frac23\,\frac{V}{E_i}\left(\frac{\eta}{V}\right)^{3/2},
\end{equation}
with $E_i=\hbar\sqrt{V/2m_i}/W$, which is 0.73 meV for heavy and 1.83 meV for light holes. Setting $S_i=1$ gives $\eta\approx8$ and 15 meV. These depths are not small beside $kT$, although $E_i$ is. The estimate is crude, because the semiclassical probability is least reliable near the top, where most of the extra current arises. The image force also reshapes that region, so the factors 2.1 and 1.4 must not be multiplied.

\paragraph{Supply of holes.}
Equilibrium up to the top requires that holes arrive faster than the metal removes them. The removal speed is $v_R=A^*T^2/eN_v=4.15\times10^6$ cm/s. Let $n_t$ be the density at the top, $n_q$ its value if the bulk kept the top in equilibrium, and $n_m$ its value in equilibrium with the metal. Describe the supply by an effective speed $v_d$, so that $J=ev_d(n_q-n_t)$, while removal gives $J=ev_R(n_t-n_m)$. Dividing by the speeds and adding eliminates $n_t$:
\begin{equation}
J=\frac{e v_R\,(n_q-n_m)}{1+v_R/v_d} .
\end{equation}
With a rough $v_d=10^7$ cm/s the current falls to 0.71 of the thermionic value. This estimate is rough. The formula assumes many collisions within the distance $kT/eF=7.5$ nm over which the barrier falls by $kT$, but the mean free path of a heavy hole is about 10 nm at this $v_d$. Following hole paths in the parabolic barrier with a constant collision time, the same in both bands and chosen to give heavy holes this drift speed, yields about 0.83 if each collision restores a thermal velocity, but only about 0.6 if the collisions are elastic. A finite supply too reduces the apparent Richardson constant.

\paragraph{Warped bands.}
The valence bands of GaAs are not spheres. A better form near the edge is $\varepsilon=(\hbar^2/2m)\,G(\mathbf k)$ with
\begin{equation}
G=\gamma_1k^2\mp2\sqrt{\gamma_2^2k^4+3(\gamma_3^2-\gamma_2^2)(k_x^2k_y^2+k_y^2k_z^2+k_z^2k_x^2)},
\end{equation}
the upper sign being for heavy holes. Write $G=k^2g$ and $\partial G/\partial k_n=k\,g_n$, where $n$ is the contact normal and $g$, $g_n$ depend on direction alone. The outward velocity is $(\hbar/2m)k\,g_n$. Counting every outward-moving state at the barrier top, and using $\int_0^\infty k^3e^{-ak^2g}dk=1/2a^2g^2$ with $a=\hbar^2/2mkT$, one finds (\ref{eq:Ji}) again with $m_i$ replaced by
\begin{equation}
m_R=\frac{m}{2\pi}\int_{g_n>0}\frac{g_n}{g^2}\,d\Omega .
\end{equation}
For a sphere, $g=m/m_i$ and $g_n=2(m/m_i)\cos\theta$, and the integral returns $m_i$. Rough parameters $\gamma_1,\gamma_2,\gamma_3=7.0,\,2.1,\,2.9$ give $A^*\approx76$, 88 and $94\ \mathrm{A\,cm^{-2}\,K^{-2}}$ for (001), (110) and (111) contacts. The light-hole mass stays between 0.08 and $0.09\,m$, while the heavy-hole mass rises from 0.55 to $0.70\,m$. This count is an upper bound on the current supplied by the bulk. The heavy-hole energy surface is dimpled, so some outward-moving states at the top are filled by holes that left the metal and were turned back by the field, and these carry no net current. Counting only holes that come from the bulk gives about 72, 87 and $94\ \mathrm{A\,cm^{-2}\,K^{-2}}$ for the same three faces. The constant thus depends on the contact face, and for these parameters it lies 4 to 35\% above the two-sphere value. Not all of this difference is due to warping. If $\gamma_2$ and $\gamma_3$ are both replaced by their average $(2\gamma_2+3\gamma_3)/5=2.58$, the bands become spheres of mass $m/(\gamma_1\mp5.16)$, that is $0.54\,m$ and $0.08\,m$, and these already give $75\ \mathrm{A\,cm^{-2}\,K^{-2}}$. Compared with them, and counting only holes that come from the bulk, the warped bands give about 4\% less on (001) and about a quarter more on (111). The numbers are sensitive to the parameters: counting holes from the bulk, the set $6.98,\,2.06,\,2.93$ gives 74, 90 and 99, and the set $6.85,\,2.1,\,2.9$ gives 79, 96 and $105\ \mathrm{A\,cm^{-2}\,K^{-2}}$.

\paragraph{Small corrections.}
The split-off band, with a rough energy of 0.34 eV and mass of $0.15\,m$, adds a fraction $5\times10^{-7}$ of the current. The ratio of $kT$ to that energy, 0.08, suggests that nonparabolicity is a correction of several per cent. Including the coupling to the split-off band in a six-band model raises the warped-band constants by 6 to 9\% at 300 K. Degeneracy changes the bulk hole density by $4\times10^{-4}$.

\paragraph{The real contact.}
The masses, barrier and doping used here are rough typical values for lightly doped p-type GaAs. At 300 K, replacing the two spheres by the warped bands raises the current by up to about a third, partly through a larger average heavy-hole mass, and the finite supply, with the rough $v_d$ used here, lowers it by roughly 15 to 40\%, depending on how much energy a collision removes. Quantum reflection, scattering back from beyond the top, an interfacial oxide and a barrier that varies across the contact have not been estimated. The value $70\ \mathrm{A\,cm^{-2}\,K^{-2}}$ is therefore a property of the two-sphere model. By (\ref{eq:shift}), using it in place of the (111) value would misplace a barrier deduced at 300 K by about 8 meV. The numerical output lists most of the values used above.

\section*{Computed results}
\begin{verbatim}
masses heavy, light, sum: 0.50, 0.08, 0.58 m
free-electron constant A0: 120.17 A/cm2K2
heavy-hole part of A*: 60.09 A/cm2K2
light-hole part of A*: 9.61 A/cm2K2
total A*, formula: 69.70 A/cm2K2
total A*, momentum quadrature: 69.70 A/cm2K2
total A*, Gaussian: 2.0896e+11 statA/cm2K2
power of T in prefactor, quadrature: 2.00000
density-of-states mass: 0.5211 m
A from density-of-states mass (wrong): 62.62 A/cm2K2
light-hole share of density: 6.02 %
light-hole share of current: 13.79 %
temperature, kT: 300 K, 25.85 meV
barrier phi: 0.60 eV
acceptor density: 1.0e+16 cm^-3
relative permittivity: 12.9
valence density of states Nv: 9.440e+18 cm^-3
zeta, band bending: 0.177, 0.423 eV
J heavy, J light: 4.503e-04, 7.204e-05 A/cm2
J0 at 250 K: 3.497e-06 A/cm2
J0 at 300 K: 5.223e-04 A/cm2
J0 at 350 K: 1.958e-02 A/cm2
J0 at 400 K: 3.074e-01 A/cm2
barrier shift if A_dos used: -2.77 meV
barrier shift if A0 used: 14.08 meV
depletion width: 246 nm
interface field: 0.0344 MV/cm
field / rough breakdown field 0.4 MV/cm: 0.086
image-force lowering: 19.6 meV
image-force current factor: 2.14
tunnel energy E00 heavy, light: 0.73, 1.83 meV
WKB tunnel factor heavy, light, total: 1.35, 1.78, 1.41
collection velocity v_R: 4.15e+06 cm/s
rough drift speed: 1.0e+07 cm/s
drift-limit current factor: 0.71
rough Luttinger parameters: (7.0, 2.1, 2.9)
warped (001): masses 0.549, 0.085 m; A* 76.1 A/cm2K2
warped (110): masses 0.652, 0.082 m; A* 88.1 A/cm2K2
warped (111): masses 0.704, 0.081 m; A* 94.3 A/cm2K2
split-off energy, mass: 0.34 eV, 0.15 m
split-off current / total: 5.0e-07
kT / split-off energy: 0.076
bulk degeneracy correction to density: 3.7e-04
\end{verbatim}
